## Problem: one spin step, two bias signs

A model magnetic atom between a tip and a substrate has a conductance step at an assumed energy $\Delta=$ 58 meV. The atom has an assumed spin $S=3/2$ with assumed uniaxial anisotropy,

$$H=DS_z^2+g\mu_BBS_z,\qquad D<0,$$

with spins in units of $\hbar$.

**Given:** field $B=$ 6 T along $+z$, temperature 0.6 K, and conductance 10 nA/V below the step with an unpolarised tip.

**Assumed:** $g=$ 2, tunnelling operator $T_0=u+\boldsymbol\sigma\cdot\mathbf S$ with real $u=$ 2, and later a tip polarisation $P=(\rho_\uparrow-\rho_\downarrow)/(\rho_\uparrow+\rho_\downarrow)=$ 0.3, where up means electron spin along $+z$. The substrate is unpolarised.

Find $D$, the step height without tip polarisation, and both step heights with it.

## Solution

**Initial state.** For $B>0$ the ground state is $|i\rangle=|m=-3/2\rangle$. The state $m=+3/2$ lies $3g\mu_BB=$ 2.08 meV higher, with relative Boltzmann population 3.1 × 10⁻¹⁸. I start from $|i\rangle$ alone and assume that the spin returns there between tunnelling events.

The operators $S_\pm$ change $m$ by one, so the step leads to $m=-1/2$:

$$\Delta=-2D+g\mu_BB,\qquad D=-\tfrac12(\Delta-g\mu_BB).$$

This gives $D=$ −28.7 meV.

**Weights.** I average over incoming and sum over outgoing electron spins. Since $\mathrm{Tr}\,\sigma_a=0$ and $\mathrm{Tr}\,\sigma_a\sigma_b=2\delta_{ab}$,

$$\tfrac12\sum_{\sigma\sigma'}|\langle\sigma'f|T_0|\sigma i\rangle|^2=u^2\delta_{fi}+W_{fi},$$

$$W_{fi}=|\langle f|S_z|i\rangle|^2+\tfrac12\left(|\langle f|S_+|i\rangle|^2+|\langle f|S_-|i\rangle|^2\right).$$

Closure over all $2S+1$ states, including $f=i$, gives

$$\sum_fW_{fi}=\langle i|\mathbf S^2|i\rangle=S(S+1).$$

Here $W_{ii}=9/4$ and, from $|\langle-1/2|S_+|-3/2\rangle|^2=3$, the step has $W=3/2$. The sum is $15/4$, as required.

**From weight to conductance.** I take lowest-order tunnelling, energy-independent densities of states and the low-temperature limit. An inelastic channel then has an energy window $e|V|-\Delta$ above threshold, so its current is $KW(|V|-\Delta/e)$ in magnitude and its conductance step is $KW$. Below threshold the conductance is $K(u^2+9/4)$. Hence

$$K=\frac{G_\text{below}}{u^2+9/4}=$$ 

1.60 nA/V, and the unpolarised step is $\Delta G_0=\tfrac32K=$ 2.40 nA/V at either bias sign.

**Polarised tip.** I keep $K$ fixed, which assumes the same total tip density of states and the same tunnelling amplitudes. With $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$,

$$\boldsymbol\sigma\cdot\mathbf S=\sigma_zS_z+\sigma_+S_-+\sigma_-S_+.$$

Raising $m$ therefore flips the electron from up to down. I define $V$ as sample voltage relative to tip:

- For $V>0$, electrons leave the tip as spin up: factor $1+P$.
- For $V<0$, electrons enter the tip as spin down: factor $1-P$.

$$\Delta G_\pm=\tfrac32K(1\pm P),\qquad \frac{\Delta G_+}{\Delta G_-}=\frac{1+P}{1-P}.$$

| Sample bias | Step height (nA/V) |
|---|---|
| 58 mV | 3.12 |
| −58 mV | 1.68 |

The ratio is 1.86. The mean of the two heights returns $\Delta G_0$.

**Sign check.** Reversing the field makes $m=+3/2$ the ground state. The step then lowers $m$, the electron flips from down to up, and with $P$ held fixed the ratio inverts. An equal mixture of $m=\pm3/2$ at $B=0$ gives equal steps, so the asymmetry here needs the selected initial state.